# Electron density and critical barrier thickness of an AlGaN/GaN channel: a numerical check

```python
"""Electron density of an AlGaN/GaN channel and its critical barrier thickness.

Result under test (n = sheet density, d = barrier thickness):
    n = sigma/e - eps_b*(e*phi_b - dEc + E_F(n))/(e^2*d)
    d_cr = eps_b*(e*phi_b - dEc)/(e*sigma)
sigma: net interface polarization charge; phi_b: surface barrier height;
dEc: conduction-band offset; eps_b, eps_c: permittivities of barrier and GaN;
E_F: Fermi level above the GaN conduction edge at the interface, modelled by
one variational subband (5/8)*hbar^2*b^2/m plus pi*hbar^2*n/m, with
b^3 = 33*m*e^2*n/(8*hbar^2*eps_c).
Internal units: eV, nm, elementary charge; densities in 1/nm^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize
from scipy.special import expit, gammaincc

HB2 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18      # hbar^2/m_e in eV nm^2
EPS0 = sc.epsilon_0 / sc.e * 1e-9             # e/(V nm)
KB = sc.k / sc.e                              # eV/K
TO12 = 100.0                                  # 1/nm^2 -> 1e12/cm^2

# Rough typical values for Al0.25Ga0.75N on GaN
sigma_uC = 2.0
phi_b, dEc = 1.5, 0.35
kappa_b, kappa_c, mass = 9.5, 10.0, 0.2
d_example = 20.0
sigma = sigma_uC * 1e-2 / sc.e * 1e-18
eps_b, eps_c = kappa_b * EPS0, kappa_c * EPS0
dos = mass / (np.pi * HB2)


def decay_parameter(n):
    return (33 * mass * n / (8 * HB2 * eps_c))**(1 / 3)


def subband_energy(n):
    return 5 * HB2 * decay_parameter(n)**2 / (8 * mass)


def fermi_height(n):
    return subband_energy(n) + n / dos


def critical_thickness(charge=sigma, barrier=phi_b):
    return eps_b * (barrier - dEc) / charge


def channel_density(d, charge=sigma, barrier=phi_b):
    if d <= critical_thickness(charge, barrier):
        return 0.0
    return brentq(lambda n: n - charge
                  + eps_b * (barrier - dEc + fermi_height(n)) / d,
                  0.0, charge, xtol=1e-15)


def total_energy(n, b, d):
    """Energy per area from the trial function and the electric fields."""
    top = 60 / b
    kinetic = HB2 / (2 * mass) * quad(
        lambda z: b**3 / 2 * (1 - b * z / 2)**2 * np.exp(-b * z), 0, top)[0]
    field = quad(lambda z: (n * gammaincc(3, b * z))**2, 0, top)[0]
    return (n * (phi_b - dEc) + (sigma - n)**2 * d / (2 * eps_b)
            + n * kinetic + field / (2 * eps_c) + n**2 / (2 * dos))


def one_subband_hartree(n):
    """Self-consistent lowest level with all electrons in one subband."""
    h, points = 0.05, 700
    z = h * np.arange(1, points + 1)
    b = decay_parameter(n)
    prob = z**2 * np.exp(-b * z)
    prob /= prob.sum()
    off = -HB2 / (2 * mass * h**2) * np.ones(points - 1)
    old = 0.0
    for _ in range(500):
        enclosed = np.concatenate(([0.0], np.cumsum(prob)[:-1]))
        potential = n / eps_c * h * np.cumsum(1 - enclosed)
        level, vec = eigh_tridiagonal(HB2 / (mass * h**2) + potential, off,
                                      select='i', select_range=(0, 0))
        new = vec[:, 0]**2
        change = np.abs(new - prob).sum()
        prob = prob + 0.4 * (new - prob)
        if change < 1e-7 and abs(level[0] - old) < 1e-8:
            return level[0]
        old = level[0]
    raise AssertionError("one-subband iteration did not converge")


def solve_stack(d, temperature, penetrate=False, back=0.0, gan=60.0):
    """Many-subband Schroedinger-Poisson solution of barrier plus GaN.

    The unknown U is the conduction edge, less the offset inside the barrier.
    back is the acceptor sheet density behind the simulated GaN.
    """
    kT = KB * temperature
    nb, ng = 80, 600
    z = np.concatenate((np.linspace(-d, 0, nb + 1),
                        np.linspace(0, gan, ng + 1)[1:]))
    h = np.diff(z)
    w = np.zeros(len(z))
    w[:-1] += h / 2
    w[1:] += h / 2
    c = np.where(np.arange(len(h)) < nb, eps_b, eps_c) / h
    stiff = np.zeros(len(z))
    stiff[:-1] += c
    stiff[1:] += c
    k = HB2 / (2 * mass) / h
    kin = np.zeros(len(z))
    kin[:-1] += k
    kin[1:] += k
    first = 1 if penetrate else nb + 1
    kin_diag = kin[first:] / w[first:]
    kin_off = -k[first:] / np.sqrt(w[first:-1] * w[first + 1:])
    lift = np.where(np.arange(len(z)) < nb, dEc, 0.0)
    lift[nb] = dEc * h[nb - 1] / 2 / w[nb]
    surface = phi_b - dEc
    guess = -fermi_height(channel_density(d))
    U = np.where(z < 0, guess - (surface - guess) * z / d,
                 guess * np.exp(-np.maximum(z, 0) / 3))
    U[0] = surface
    for _ in range(200):
        E, vec = eigh_tridiagonal(kin_diag + (U + lift)[first:], kin_off,
                                  select='i', select_range=(0, 39))
        prob = vec**2 / w[first:, None]
        new = U.copy()
        for _ in range(200):
            arg = -(E[None, :] + (new - U)[first:, None]) / kT
            dens, slope = np.zeros(len(z)), np.zeros(len(z))
            dens[first:] = dos * kT * (prob * np.logaddexp(0, arg)).sum(axis=1)
            slope[first:] = dos * (prob * expit(arg)).sum(axis=1)
            flux = np.append(c * np.diff(new), back)
            res = -np.diff(flux) - (dens * w)[1:]
            res[nb - 1] += sigma
            ab = np.zeros((3, len(z) - 1))
            ab[0, 1:] = -c[1:]
            ab[1] = stiff[1:] + (slope * w)[1:]
            ab[2, :-1] = -c[1:]
            step = solve_banded((1, 1), ab, -res)
            new[1:] += step
            if np.abs(step).max() < 1e-9:
                break
        else:
            raise AssertionError("Poisson iteration did not converge")
        change = np.abs(new - U).max()
        U = U + 0.8 * (new - U)
        if change < 1e-6:
            break
    else:
        raise AssertionError("Schroedinger-Poisson did not converge")
    pop = np.logaddexp(0, -E / kT)
    n = (dens * w).sum()
    return {"n": n, "EF": -new[nb], "share": pop[0] / pop.sum(),
            "inside": (dens * w)[:nb].sum() / n}


d_cr = critical_thickness()
n_ideal = sigma * (1 - d_cr / d_example)
n_ex = channel_density(d_example)
b_ex = decay_parameter(n_ex)

# Density of states against explicit counting of plane waves in a square
side, energy = 1000.0, 0.1
radius = np.sqrt(2 * mass * energy / HB2) * side / (2 * np.pi)
grid = np.arange(-int(radius) - 1, int(radius) + 2)
count = 2 * np.sum(grid[:, None]**2 + grid[None, :]**2 <= radius**2)
assert abs(count / side**2 / (dos * energy) - 1) < 5e-3

# Density equation and trial width against total-energy minimization
best = minimize(lambda x: total_energy(x[0] * sigma, x[1], d_example),
                [0.5, 1.0], method='Nelder-Mead',
                options={'xatol': 1e-8, 'fatol': 1e-15, 'maxiter': 1000})
assert abs(best.x[0] * sigma / n_ex - 1) < 1e-4
assert abs(best.x[1] / b_ex - 1) < 1e-4

# Variational level lies above, and close to, the one-subband solution
level_scf = one_subband_hartree(n_ex)
level_ratio = subband_energy(n_ex) / level_scf
assert 1.0 < level_ratio < 1.15

# Density at which the trial function's Fermi level reaches its deep GaN edge
n_single = (9 / (88 * np.pi))**3 * (33 * mass / (8 * HB2 * eps_c))**2
b_s = decay_parameter(n_single)
mean_z = quad(lambda z: gammaincc(3, b_s * z), 0, 60 / b_s)[0]
assert abs(fermi_height(n_single) / (n_single * mean_z / eps_c) - 1) < 1e-7

# Full stack: density equation, closure, and effects left out
room = solve_stack(d_example, 300)
thin = solve_stack(10.0, 300)
cold = solve_stack(d_example, 77)
hot = solve_stack(d_example, 450)
soft = solve_stack(d_example, 300, penetrate=True)
acceptors = 1e-5                              # 1/nm^3, i.e. 1e16/cm^3
buffer_rise = 2.5                             # eV, deep acceptor pinning
n_dep = np.sqrt(2 * eps_c * acceptors * buffer_rise)
buffered = solve_stack(d_example, 300, back=n_dep)
for run, d, back in ((room, d_example, 0), (thin, 10.0, 0),
                     (buffered, d_example, n_dep)):
    balance = sigma - back - eps_b * (phi_b - dEc + run["EF"]) / d
    assert abs(run["n"] / balance - 1) < 1e-5
assert abs(n_ex / room["n"] - 1) < 0.06
assert abs(channel_density(10.0) / thin["n"] - 1) < 0.10
assert abs(n_ex / soft["n"] - 1) < 0.10
assert cold["EF"] < fermi_height(cold["n"]) and cold["n"] > n_ex
assert buffered["n"] < room["n"]

# Threshold bracketed by low-temperature solutions 3 percent either side
below = solve_stack(0.97 * d_cr, 30)
above = solve_stack(1.03 * d_cr, 30)
at_300 = solve_stack(d_cr, 300)
assert below["n"] * TO12 < 1e-3 and above["n"] * TO12 > 0.05

k_F = np.sqrt(2 * np.pi * n_ex)
exchange = 2 * k_F / np.pi / (4 * np.pi * eps_c)
n_exchange = channel_density(d_example, barrier=phi_b - exchange)
edge = dEc - fermi_height(n_ex)
wkb = 2 * quad(lambda s: np.sqrt(2 * mass / HB2 * max(
    edge + (phi_b - edge) * s / d_example, 0)), 0, d_example, limit=200)[0]


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


U12 = "1e12/cm2"
print("Inputs (rough, Al0.25Ga0.75N on GaN)")
show("net polarization charge", sigma_uC, "uC/cm2", 2)
show("same as sheet density sigma/e", sigma * TO12, U12)
show("surface barrier", phi_b, "eV", 2)
show("conduction-band offset", dEc, "eV", 2)
print(f"relative permittivity barrier, GaN: {kappa_b}, {kappa_c}")
show("electron mass", mass, "m_e", 2)
show("example barrier thickness", d_example, "nm", 1)
print("Results")
show("critical thickness", d_cr, "nm")
show("density without E_F", n_ideal * TO12, U12)
show("density with E_F", n_ex * TO12, U12)
show("decay parameter b", b_ex, "1/nm")
show("mean electron depth 3/b", 3 / b_ex, "nm")
show("subband energy E_0", subband_energy(n_ex), "eV")
show("Fermi energy above subband", n_ex / dos, "eV")
show("E_F above interface edge", fermi_height(n_ex), "eV")
show("E_0 variational / self-consistent", level_ratio, "(ratio)", 4)
show("one-subband limit density, trial function only", n_single * TO12, U12)
for d in (4.0, 6.0, 10.0, 15.0, 30.0):
    plain = max(0.0, sigma * (1 - d_cr / d)) * TO12
    print(f"d = {d:.0f} nm, n without / with E_F: {plain:.3f} / "
          f"{channel_density(d) * TO12:.3f} {U12}")
print("Schroedinger-Poisson, hard wall, 60 nm GaN")
for name, run in (("20 nm, 77 K", cold), ("20 nm, 300 K", room),
                  ("20 nm, 450 K", hot), ("10 nm, 300 K", thin)):
    print(f"{name}: n = {run['n'] * TO12:.3f} {U12}, E_F = {run['EF']:.3f} eV, "
          f"lowest subband {100 * run['share']:.1f} %")
print(f"30 K, 0.97 d_cr: n = {below['n'] * TO12:.2e} {U12}")
print(f"30 K, 1.03 d_cr: n = {above['n'] * TO12:.3f} {U12}")
show("300 K, at d_cr: n", at_300["n"] * TO12, U12)
print("Effects left out, 20 nm barrier")
show("finite offset, 300 K: n", soft["n"] * TO12, U12)
show("electrons inside barrier, interface half cell omitted", 100 * soft["inside"], "%", 1)
show("exchange shift, strict 2D", exchange, "eV")
show("n with exchange shift", n_exchange * TO12, U12)
print(f"buffer acceptors: {acceptors * 1e21:.1e} 1/cm3, rise {buffer_rise} eV")
show("buffer depletion density", n_dep * TO12, U12)
show("n with buffer charge, 300 K", buffered["n"] * TO12, U12)
show("d_cr with buffer charge, without E_F", critical_thickness(sigma - n_dep), "nm")
show("n if sigma falls 10 %", channel_density(
    d_example, charge=0.9 * sigma) * TO12, U12)
show("n if surface barrier rises 0.1 eV", channel_density(
    d_example, barrier=phi_b + 0.1) * TO12, U12)
show("barrier field", (sigma - n_ex) / eps_b * 10, "MV/cm")
show("barrier field with empty channel", sigma / eps_b * 10, "MV/cm")
show("tunnelling exponent, normal energy at Fermi level", wkb, "(exp(-x))", 1)
print("all good")
```

Output:

```
Inputs (rough, Al0.25Ga0.75N on GaN)
net polarization charge: 2.00 uC/cm2
same as sheet density sigma/e: 12.483 1e12/cm2
surface barrier: 1.50 eV
conduction-band offset: 0.35 eV
relative permittivity barrier, GaN: 9.5, 10.0
electron mass: 0.20 m_e
example barrier thickness: 20.0 nm
Results
critical thickness: 4.837 nm
density without E_F: 9.464 1e12/cm2
density with E_F: 8.336 1e12/cm2
decay parameter b: 1.178 1/nm
mean electron depth 3/b: 2.548 nm
subband energy E_0: 0.330 eV
Fermi energy above subband: 0.100 eV
E_F above interface edge: 0.430 eV
E_0 variational / self-consistent: 1.0151 (ratio)
one-subband limit density, trial function only: 1.324 1e12/cm2
d = 4 nm, n without / with E_F: 0.000 / 0.000 1e12/cm2
d = 6 nm, n without / with E_F: 2.420 / 1.396 1e12/cm2
d = 10 nm, n without / with E_F: 6.445 / 4.917 1e12/cm2
d = 15 nm, n without / with E_F: 8.458 / 7.119 1e12/cm2
d = 30 nm, n without / with E_F: 10.471 / 9.632 1e12/cm2
Schroedinger-Poisson, hard wall, 60 nm GaN
20 nm, 77 K: n = 8.362 1e12/cm2, E_F = 0.420 eV, lowest subband 91.2 %
20 nm, 300 K: n = 8.374 1e12/cm2, E_F = 0.415 eV, lowest subband 84.8 %
20 nm, 450 K: n = 8.392 1e12/cm2, E_F = 0.408 eV, lowest subband 79.8 %
10 nm, 300 K: n = 4.978 1e12/cm2, E_F = 0.279 eV, lowest subband 82.0 %
30 K, 0.97 d_cr: n = 6.81e-07 1e12/cm2
30 K, 1.03 d_cr: n = 0.142 1e12/cm2
300 K, at d_cr: n: 0.331 1e12/cm2
Effects left out, 20 nm barrier
finite offset, 300 K: n: 8.685 1e12/cm2
electrons inside barrier, interface half cell omitted: 6.4 %
exchange shift, strict 2D: 0.066 eV
n with exchange shift: 8.494 1e12/cm2
buffer acceptors: 1.0e+16 1/cm3, rise 2.5 eV
buffer depletion density: 0.526 1e12/cm2
n with buffer charge, 300 K: 7.850 1e12/cm2
d_cr with buffer charge, without E_F: 5.049 nm
n if sigma falls 10 %: 7.203 1e12/cm2
n if surface barrier rises 0.1 eV: 8.097 1e12/cm2
barrier field: 0.790 MV/cm
barrier field with empty channel: 2.378 MV/cm
tunnelling exponent, normal energy at Fermi level: 71.0 (exp(-x))
all good
```
